\section*{Quantum-Well Subbands in a Weak In-Plane Magnetic Field}

\section*{The problem}

An electron of charge $-e$, with $e>0$, is confined along the growth axis $z$ by a potential $V(z)$ and moves freely in the $xy$ plane. Its effective masses are $m_x$, $m_y$ and $m_z$. They do not depend on position or energy, and $x,y,z$ are principal axes of the mass tensor. A uniform magnetic field $B$ points along $+y$, in the plane of the well. Spin and the interaction between electrons are left out until part (h).

Without the field, the bound state $\psi_n(z)$ of subband $n=1,2,\dots$ is non-degenerate, real and normalized, with energy $E_n$. Its mean position and position variance are
\[
z_n=\langle n|z|n\rangle ,\qquad
\sigma_n^2=\langle n|z^2|n\rangle-z_n^2 .
\]
The parts below ask what a weak field does to the minimum of each subband, which part of the answer is observable, and where the answer fails.

\section*{(a) Reduction to one dimension}

\emph{Choose a vector potential that keeps the in-plane wavevector a good quantum number, and find the Hamiltonian for motion along $z$.}

\textbf{Solution.} Take $\mathbf A=(Bz,0,0)$. Its curl has the single component $\partial_zA_x=B$ along $y$, as required. For charge $-e$ the momentum $\mathbf p$ is replaced by $\mathbf p+e\mathbf A$, so
\[
H=\frac{(p_x+eBz)^2}{2m_x}+\frac{p_y^2}{2m_y}+\frac{p_z^2}{2m_z}+V(z).
\]
Neither $x$ nor $y$ appears, so the eigenfunctions are $e^{ikx+ik_yy}\phi(z)$. The $y$ motion adds $\hbar^2k_y^2/2m_y$, which is least at $k_y=0$, and we set $k_y=0$ from here on. With
\[
b=\frac{eB}{\hbar},\qquad C=\frac{\hbar^2}{2m_x},
\]
we have $p_x+eBz\to\hbar(k+bz)$, and $\phi$ is an eigenfunction of
\begin{equation}
H(k)=H_0+C(k+bz)^2,\qquad H_0=\frac{p_z^2}{2m_z}+V(z).
\label{eq:Hk}
\end{equation}
The field enters as a parabola in $z$ whose centre depends on $k$.

\section*{(b) The minimum to leading order}

\emph{Find the wavevector and energy of the minimum of subband $n$ to leading order in $B$.}

\textbf{Solution.} At $B=0$ the minimum is at $k=0$, so in a weak field we look at small $k$. Measure position from the mean, $\zeta=z-z_n$, and write the wavevector as
\[
k=-bz_n+bs ,
\]
where $s$ is a length that stays finite as $b\to0$. Then $k+bz=b(s+\zeta)$ and
\begin{equation}
H(k)=H_0+b^2W,\qquad W=C(s+\zeta)^2 .
\label{eq:W}
\end{equation}
The whole perturbation is proportional to $b^2$, so $j$th-order perturbation theory gives a term of order $b^{2j}$. The first-order term is
\[
b^2\langle n|W|n\rangle
=Cb^2\left(s^2+2s\langle\zeta\rangle+\langle\zeta^2\rangle\right)
=Cb^2\left(s^2+\sigma_n^2\right),
\]
because $\langle\zeta\rangle=0$ and $\langle\zeta^2\rangle=\sigma_n^2$ by definition. Hence
\begin{equation}
E_n(k)=E_n+C(k+bz_n)^2+Cb^2\sigma_n^2+O(b^4).
\label{eq:first}
\end{equation}
The square is least at $s=0$. The $O(b^4)$ terms can move $s$ by an amount of order $b^2$, and therefore $k$ by an amount of order $b^3$. The minimum lies at
\begin{equation}
k_n^{\min}=-\frac{eB}{\hbar}z_n+O(B^3),\qquad
E_n^{\min}=E_n+\frac{e^2B^2}{2m_x}\sigma_n^2+O(B^4).
\label{eq:main}
\end{equation}

The quantity $\hbar(k+bz)$ is the kinetic momentum along $x$, that is, $m_x$ times the velocity. An electron spread over $z$ has a spread of kinetic momentum at fixed $k$. The choice $k=-bz_n$ makes its mean vanish, but its variance $\hbar^2b^2\sigma_n^2$ remains. Divided by $2m_x$, that variance is the energy rise. The mass that counts is the in-plane mass perpendicular to $B$; $m_z$ acts only through the shape of $\psi_n$.

\section*{(c) What is observable}

\emph{The displacement contains $z_n$, which depends on where $z=0$ is placed. Which part of (\ref{eq:main}) is physical?}

\textbf{Solution.} The potential $\mathbf A=(B(z-a),0,0)$ describes the same field for any constant $a$. It replaces $z$ by $z-a$ in the magnetic term of (\ref{eq:Hk}), so the minimum moves to $-b(z_n-a)$. Every subband is shifted by the same $ba$. The displacement of one minimum is therefore a matter of gauge, and in a symmetric well in a weak field it vanishes if $\mathbf A$ is zero at the centre. (In a symmetric double well a stronger field can turn $k=0$ into a maximum, with two minima at $\pm k$; see the end of part (d) for the field scale.) The difference between two subbands does not contain $a$:
\begin{equation}
\Delta k=k_2^{\min}-k_1^{\min}=-\frac{eB}{\hbar}(z_2-z_1)+O(B^3).
\label{eq:dk}
\end{equation}
It is physical, and to this order it requires different mean positions, hence an asymmetric well. The energy rise contains a variance, which no shift of origin changes.

\section*{(d) The next order}

\emph{Find the leading corrections to the position, energy and curvature of the minimum, and a condition for the field to be weak.}

\textbf{Solution.} Let $m$ run over all other eigenstates of $H_0$, the continuum included, with $G_m=E_m-E_n$. Since $\langle m|s^2|n\rangle=0$ for $m\neq n$,
\[
\langle m|W|n\rangle=C\left[2s\,\zeta_{mn}+(\zeta^2)_{mn}\right].
\]
The second-order energy is $-b^4\sum_m|\langle m|W|n\rangle|^2/G_m$. Expanding the square gives
\[
-C^2b^4\left(4s^2S+4sT+U\right),
\]
\[
S=\sum_{m\ne n}\frac{\zeta_{mn}^2}{G_m},\quad
T=\sum_{m\ne n}\frac{\zeta_{mn}(\zeta^2)_{mn}}{G_m},\quad
U=\sum_{m\ne n}\frac{[(\zeta^2)_{mn}]^2}{G_m}.
\]
Together with (\ref{eq:first}),
\[
E_n(k)=E_n+Cb^2(s^2+\sigma_n^2)-C^2b^4(4s^2S+4sT+U)+O(b^6).
\]
Setting the derivative with respect to $s$ to zero gives
\[
2Cb^2s-C^2b^4(8sS+4T)=O(b^6)
\quad\Rightarrow\quad s=2Cb^2T+O(b^4),
\]
because the term with $sS$ is itself of higher order once $s=O(b^2)$. Since $k+bz_n=bs$,
\begin{equation}
k_n^{\min}=-bz_n+2Cb^3T+O(b^5).
\end{equation}
At this $s$ the terms with $s^2$ and $sT$ contribute only at order $b^6$, so
\begin{equation}
E_n^{\min}=E_n+Cb^2\sigma_n^2-C^2b^4U+O(b^6).
\end{equation}
For the curvature, $dk=b\,ds$, so the second derivative with respect to $s$ is divided by $b^2$:
\begin{equation}
\frac{d^2E_n}{dk^2}=2C\left(1-4Cb^2S\right)+O(b^4).
\label{eq:curv}
\end{equation}

Closure bounds the curvature correction. The sum of $\zeta_{mn}^2$ over all $m\neq n$ is $\langle\zeta^2\rangle-\langle\zeta\rangle^2=\sigma_n^2$. Lower states enter $S$ with negative sign, and every higher state has $G_m\ge E_{n+1}-E_n$. Therefore
\begin{equation}
4Cb^2S\le\frac{4Cb^2\sigma_n^2}{E_{n+1}-E_n}.
\label{eq:bound}
\end{equation}
For the lowest subband $S$ is positive, and the field makes the electron heavier along $x$. A useful guide for the low subbands is that the rise $Cb^2\sigma_n^2$ should be small compared with the distance to the neighbouring levels, below as well as above. This is not a strict requirement: in the parabolic well of part (f) the expansion parameter is $Cb^2/\alpha$ for every $n$, however large the rise. Nearly degenerate levels lower the field at which the expansion fails. For two identical, weakly coupled wells with centres a distance $d$ apart and level splitting $\Delta$, the lowest subband has $S\simeq d^2/4\Delta$, so the curvature correction reaches order one when $Cb^2d^2$ is comparable with $\Delta$.

\section*{(e) Statements that need no expansion}

\emph{What condition holds at a minimum for any field strength? Between which limits must the lowest minimum lie?}

\textbf{Solution.} Let $\phi$ be the normalized eigenstate of $H(k)$ in the field. By the Hellmann--Feynman theorem the derivative of its energy is the mean of $dH/dk$:
\[
\frac{dE_n}{dk}=2C\left(k+b\langle z\rangle_\phi\right).
\]
This is $\hbar$ times the mean velocity along $x$. At a minimum it vanishes, so $k=-b\langle z\rangle_\phi$. The form of the leading result survives, with the mean taken in the state deformed by the field. The correction $2Cb^3T$ expresses that deformation.

For the lowest subband, use $\psi_1$ as a trial function at $k=-bz_1$. The variational principle gives an energy no higher than $E_1+Cb^2\sigma_1^2$. Conversely, $C(k+bz)^2$ is nowhere negative, so no state of $H(k)$ lies below $E_1$. Hence
\begin{equation}
E_1\le E_1^{\min}\le E_1+Cb^2\sigma_1^2 ,
\label{eq:var}
\end{equation}
where $E_1^{\min}$ is the lowest energy over all $k$. The leading formula cannot underestimate the rise of the lowest subband.

\section*{(f) Two solvable wells}

\emph{Evaluate the rise for a hard-walled well of width $L$. Then solve the parabolic well in a field of any strength and compare.}

\textbf{Solution.} For hard walls at $0$ and $L$ the density is $(2/L)\sin^2(n\pi z/L)=[1-\cos(2n\pi z/L)]/L$, and by symmetry $z_n=L/2$. Two integrations by parts give
\[
\int_0^Lz^2\cos\frac{2n\pi z}{L}\,dz=\frac{L^3}{2n^2\pi^2},
\qquad
\langle z^2\rangle=\frac{L^2}{3}-\frac{L^2}{2n^2\pi^2}.
\]
Subtracting $L^2/4$,
\[
\sigma_n^2=L^2\left(\frac1{12}-\frac1{2\pi^2n^2}\right),
\]
so the rise grows as $L^2$. For large $n$ the variance tends to $L^2/12$, that of a uniform density.

For the parabolic well let $V=\alpha z^2$ and $D=\hbar^2/2m_z$. With $\beta=\alpha+Cb^2$, completing the square in $z$ gives
\[
\alpha z^2+C(k+bz)^2
=\beta\left(z+\frac{Cbk}{\beta}\right)^2+Ck^2\frac{\alpha}{\beta},
\]
since $C-C^2b^2/\beta=C\alpha/\beta$. An oscillator with kinetic term $p_z^2/2m_z$ and potential $\beta z^2$ has levels $(2n-1)\sqrt{D\beta}$, with $n=1,2,\dots$, so
\[
E_n(k)=(2n-1)\sqrt{D(\alpha+Cb^2)}+Ck^2\frac{\alpha}{\alpha+Cb^2}.
\]
The minimum is at $k=0=-bz_n$. For $Cb^2\ll\alpha$ the root expands to
\[
\sqrt{D(\alpha+Cb^2)}\simeq\sqrt{D\alpha}+\tfrac12Cb^2\sqrt{D/\alpha}.
\]
In an oscillator the potential energy is on average half the total, so $\alpha\sigma_n^2=\tfrac12(2n-1)\sqrt{D\alpha}$, or $\sigma_n^2=\tfrac12(2n-1)\sqrt{D/\alpha}$. The rise is thus $Cb^2\sigma_n^2$, as in (\ref{eq:main}).

In the opposite limit, $Cb^2\gg\alpha$, the energy becomes
\[
(2n-1)\sqrt{DC}\,b=\left(n-\tfrac12\right)\frac{\hbar eB}{\sqrt{m_xm_z}} ,
\]
which is a Landau level. The field now confines the electron more tightly than the well does, and the energy is linear in $B$. The quadratic law belongs to the regime in which the well fixes the wavefunction.

\section*{(g) An asymmetric well in numbers}

\emph{A well has a deep layer from $z=0$ to $8$ nm, then a layer $10$ nm wide whose band edge is $0.10$ eV higher, between barriers of $0.25$ eV. All masses are $0.067\,m_e$ and $B=5$ T. Find the displacements and rises of the two lowest subbands, and the change of the vertical transition energy at the minimum of subband 1.}

\textbf{Solution.} The constants are $C=0.5687$ eV\,nm$^2$ and $b=0.007596$ nm$^{-2}$, so
\[
Cb^2=0.5687\times(0.007596)^2\ \text{eV/nm}^2=0.0328\ \text{meV/nm}^2 .
\]
The zero-field states were found by diagonalizing $H_0$ in finite differences, with $0.1$ nm spacing in a $68$ nm box. For comparison, $H(k)$ with the field was diagonalized on the same grid and the minimum of each $E_n(k)$ located. The vector potential is zero at $z=0$. The finite spacing leaves errors of up to about $0.03$ meV in the level energies, $0.003$ nm in the mean positions, $0.002$ nm$^2$ in the variances and $0.00002$ nm$^{-1}$ in the wavevectors, so the last digits shown for these are not all converged. The rises are affected by only about $0.0001$ meV, and the change of the transition energy found below by about $0.0005$ meV.

\begin{center}
\begin{tabular}{lcc}
 & subband 1 & subband 2\\
$E_n$ (meV) & 38.21 & 119.21\\
$z_n$ (nm) & 4.691 & 9.358\\
$\sigma_n^2$ (nm$^2$) & 6.311 & 26.175\\
$-bz_n$ (nm$^{-1}$) & $-0.03564$ & $-0.07109$\\
$k_n^{\min}$, diagonalized & $-0.03559$ & $-0.07108$\\
$Cb^2\sigma_n^2$ (meV) & 0.2071 & 0.8589\\
rise, diagonalized & 0.2062 & 0.8565\\
curvature change & $-0.94\%$ & $-5.37\%$
\end{tabular}
\end{center}

Subband 1 lies below the $100$ meV step and decays inside the shallow layer. Subband 2 lies above it and oscillates in both layers, so its variance, and with it its rise, is about four times larger. The formula exceeds the diagonalized rise by less than $0.5\%$ in both subbands, and subband 1 obeys (\ref{eq:var}). The relative displacement is $-0.007596\times4.667=-0.03545$ nm$^{-1}$, against $-0.03549$ nm$^{-1}$ from diagonalization.

The third level is at $161.91$ meV. The bound (\ref{eq:bound}) on the loss of curvature is then $4\times0.2071/81.01=1.0\%$ for subband 1 and $4\times0.8589/42.70=8.0\%$ for subband 2. The computed losses respect both.

A vertical transition keeps $k$ fixed. At $k=-bz_1$, equation (\ref{eq:first}) places subband 2 above its own minimum by $Cb^2(z_2-z_1)^2$. The transition energy therefore changes by
\begin{equation}
\delta=Cb^2\left[\sigma_2^2-\sigma_1^2+(z_2-z_1)^2\right],
\label{eq:trans}
\end{equation}
in which no gauge constant appears. Here
\[
\delta=0.6518+0.7147=1.367\ \text{meV},
\]
on a zero-field transition energy of $81.0$ meV. Diagonalization gives $1.328$ meV, which is $2.8\%$ less than the formula. The flattening of subband 2 accounts for most of the difference: $5.37\%$ of $0.7147$ meV is $0.038$ meV.

\section*{(h) Comparison with a real device}

\emph{The parameters are roughly those of a GaAs/AlGaAs intersubband structure. Which neglected effects matter most?}

\textbf{Solution.} The assumption of one constant mass is broken in real layers. With rough masses of $0.067$, $0.077$ and $0.090\,m_e$ in the deep layer, shallow layer and barriers, repeating the diagonalization lowers the rises by $9\%$ and $11\%$, to $0.188$ and $0.766$ meV. The mass also grows with energy. Multiplying it by $1+2E_n/E_g$, with a rough gap $E_g=1.5$ eV, is a deliberately large estimate; it lowers the rises by $8\%$ and $17\%$ and the relative displacement by $17\%$. Equation (\ref{eq:dk}) contains no mass, so to leading order the last change comes from altered mean positions.

Electrons in the well bend the bands. A sheet density of $5\times10^{10}$ cm$^{-2}$ and relative permittivity $13$ give a field of $0.0070$ MV/cm. Applied uniformly across both layers, with the electron's energy rising towards the shallow one, it reduces the relative displacement by $10\%$ and the rises by at most about $2\%$. This is an upper scale, and the sign depends on the doping. With donors beyond the deep layer the energy does rise towards the shallow one, but the electrons screen most of the field there and the reduction is much smaller. With donors beyond the shallow layer the field acts in that layer with the opposite sign, and the displacement grows by nearly $10\%$.

The same density spreads the transition energies. For $q=k+bz_1$ away from zero, (\ref{eq:first}) adds $2Cqb(z_2-z_1)$ to the transition energy. The Fermi energy $1.79$ meV corresponds to $q_F=\sqrt{0.00179/0.5687}=0.056$ nm$^{-1}$, so this term runs between about $\pm2.3$ meV. That range exceeds $\delta$ itself. The term is odd in $q$ and averages to zero over a symmetric distribution, so in this independent-electron model $\delta$ shifts the mean of the transition energies. In absorption, the collective response of the electrons adds a depolarization shift, roughly $+0.35$ meV at this density, which the model leaves out. It is not the largest interaction effect. A local-density exchange estimate gives an opposite excitonic shift of about $-0.7$ meV and a static increase of the level spacing of about $2$ meV, and band bending changes the spacing by about $+0.4$ or $-3$ meV, depending on the side of the donors. These shifts are already present at $B=0$, so $\delta$ must be read as the change with field, not as the offset from $81.0$ meV.

Spin adds a Zeeman splitting, which would be $0.12$ meV for $|g|=0.4$, close to the bulk GaAs value. The $g$ factor changes with energy and alloy composition. A rough $\mathbf k\cdot\mathbf p$ estimate for these layers gives $|g|\approx0.3$ in subband 1, a splitting near $0.09$ meV or about $40\%$ of its rise, and a value near zero in subband 2, which lies mostly in the shallow layer. The splitting is linear in $B$, whereas the rise is quadratic. A mobility $\mu$ of $10^5$ cm$^2$/Vs corresponds to a transport scattering time $\tau=m_x\mu/e$ and an energy $\hbar/\tau=0.17$ meV. This sets only a rough scale for the level broadening, which can be larger, because small-angle scattering broadens the levels but hardly lowers the mobility. The scale is comparable with the rise of subband 1 at $5$ T and far above its value at $1$ T, which is $25$ times smaller. The thermal energy is $0.36$ meV at $4.2$ K and $25.9$ meV at $300$ K. At room temperature even the rise of subband 2 is only about $3\%$ of the thermal energy.
